# Electrostatic pressure across an air gap in anodic bonding: test program

```python
# Result under test: a voltage V across an air gap d between wide flat faces
# pulls them together with pressure P = eps0 V^2 / (2 d^2);
# V = 500 V and d = 1 micrometre give about 1.1 MPa.
# sigma: charge per area on silicon; E: gap field; glass carries -sigma.
# Also sized: charging of the gap through hot glass, voltage lost in surface
# layers, gas avalanche, and electron tunnelling. SI units unless named.
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid

eps0, e, kB = c.epsilon_0, c.e, c.k

# Inputs of the ideal problem
V = 500.0
d = 1e-6
# Rough typical inputs, used only to size neglected effects
T = 650.0                 # bonding temperature
R = 0.05                  # wafer radius
L = 0.5e-3                # glass thickness
eps_glass = 4.6           # relative permittivity of glass
resistivity = 1e5         # hot glass, ohm m
N_sodium = 1e27           # mobile sodium ions per m^3
eps_si = 11.7             # relative permittivity of silicon
n_si = 1e22               # intrinsic carriers per m^3 in hot silicon
ion_coeff = 15.0          # largest ionizations per cm per Torr, room temperature
barrier = 4.5             # emission barrier of a metal, eV; glass can differ much
enhancement = 10.0        # field enhancement at an asperity
V_hold = 200.0            # voltage that a real gap may hold


def pressure(voltage, gap):
    return eps0 * voltage**2 / (2 * gap**2)


E = V / d
sigma = eps0 * E
P = pressure(V, d)
assert abs(P / 1e6 - 1.1) < 0.05

# Half field: Coulomb's law summed over a charged disc, on its axis.
# The integration variable is s = ln(r/d).
disc_integral = quad(lambda s: np.exp(2*s) / (1 + np.exp(2*s))**1.5,
                     -12, np.log(R / d), limit=300, epsabs=1e-12)[0]
E_disc = sigma / (2 * eps0) * disc_integral
assert abs(E_disc * sigma / P - 1) < 1e-4
edge_fraction = d / R
assert abs((1 - disc_integral) / edge_fraction - 1) < 0.01

# Force on glass with smeared free charge and a smooth dielectric surface:
# integrate (free + bound charge density) times the local field.
x = np.linspace(0, 12e-9, 40001)
free = np.exp(-0.5 * ((x - 6e-9) / 0.7e-9)**2)
free *= -sigma / trapezoid(free, x)
D = sigma + cumulative_trapezoid(free, x, initial=0)
eps_profile = 1 + (eps_glass - 1) * 0.5 * (1 + np.tanh((x - 3e-9) / 0.3e-9))
E_local = D / (eps0 * eps_profile)
polarization = D - eps0 * E_local
total_charge = free - np.gradient(polarization, x)
P_layer = -trapezoid(total_charge * E_local, x)
assert abs(P_layer / P - 1) < 1e-4

# Energy balance while the gap closes to half at fixed voltage
d_end = d / 2
work = quad(lambda g: pressure(V, g) * 1e-6, d_end / 1e-6 * 1e-6, d,
            epsabs=0, epsrel=1e-10)[0] * 1e6
source_work = V * (eps0 * V / d_end - eps0 * V / d)
energy_rise = 0.5 * eps0 * ((V / d_end)**2 * d_end - (V / d)**2 * d)
assert abs(work / (source_work - energy_rise) - 1) < 1e-8

# Charging through the glass: formula against charge conservation
V_start = V / (1 + L / (eps_glass * d))
tau = resistivity * eps0 * (eps_glass + L / d)


def glass_field(interface_charge):
    # Solves Gauss's law at the glass face and V = E_gap d + E_glass L
    matrix = np.array([[-eps0, eps0 * eps_glass], [d, L]])
    return np.linalg.solve(matrix, np.array([interface_charge, V]))[1]


charging = solve_ivp(lambda t, s: [-glass_field(s[0]) / resistivity],
                     (0, 0.7e-3), [0.0], rtol=1e-9, atol=1e-14)
V_ode = V - L * glass_field(charging.y[0, -1])
V_formula = V - (V - V_start) * np.exp(-0.7e-3 / tau)
assert abs(V_ode / V_formula - 1) < 1e-5
assert abs((V - L * glass_field(0.0)) / V_start - 1) < 1e-9

# Voltage lost in a uniformly depleted glass layer
width = sigma / (e * N_sodium)
drop_glass = sigma**2 / (2 * eps0 * eps_glass * e * N_sodium)
xg = np.linspace(0, width, 2001)
field_g = (sigma - cumulative_trapezoid(np.full_like(xg, e * N_sodium), xg,
                                        initial=0)) / (eps0 * eps_glass)
assert abs(trapezoid(field_g, xg) / drop_glass - 1) < 1e-6

# Voltage lost in silicon: formula against integration of Poisson's equation
eps_s = eps0 * eps_si
kT = kB * T
drop_si = 2 * kT / e * np.arcsinh(sigma / np.sqrt(8 * eps_s * kT * n_si))
debye = np.sqrt(eps_s * kT / (2 * e**2 * n_si))
slope_end = sigma * e * debye / (eps_s * kT)


def reached(z, y):
    return y[1] - slope_end


reached.terminal = True
poisson = solve_ivp(lambda z, y: [y[1], np.sinh(y[0])], (0, 40),
                    [1e-4, 1e-4], events=reached, rtol=1e-9, atol=1e-12)
assert len(poisson.t_events[0]) == 1
assert abs(poisson.y_events[0][0][0] * kT / e / drop_si - 1) < 1e-4
V_lost = drop_glass + drop_si
pressure_loss = 1 - pressure(V - V_lost, d) / P
assert abs(pressure_loss / (2 * V_lost / V) - 1) < 0.01

# Gas avalanche: upper bound on ionizations, at one atmosphere and T
torr_equivalent = c.atm / c.torr * 293.0 / T
ionizations = ion_coeff * torr_equivalent * d * 100
gain = np.exp(ionizations)
yield_needed = 1 / (gain - 1)
rng = np.random.default_rng(4)
electrons = np.ones(50000, dtype=int)
for _ in range(200):
    electrons += rng.binomial(electrons, ionizations / 200)
assert abs(electrons.mean() / gain - 1) < 0.02


# Tunnelling exponent 2 * integral of kappa dx; field in V/nm, lengths in nm
def tunnel_exponent(field, image=True):
    q = e / (16 * np.pi * eps0) * 1e9 if image else 0.0
    root = np.sqrt(barrier**2 - 4 * field * q)
    x1, x2 = (barrier - root) / (2 * field), (barrier + root) / (2 * field)

    def integrand(xx):
        height = barrier - field * xx - (q / xx if image else 0.0)
        return np.sqrt(max(height, 0.0))
    area = quad(integrand, x1, x2, limit=300)[0]
    return 2 * np.sqrt(2 * c.m_e * e) / c.hbar * area * 1e-9


F = E * 1e-9
for field in (F, enhancement * F):
    triangle = (4 * np.sqrt(2 * c.m_e) * (barrier * e)**1.5
                / (3 * c.hbar * e * field * 1e9))
    assert abs(tunnel_exponent(field, image=False) / triangle - 1) < 1e-5
G_smooth = tunnel_exponent(F)
G_tip = tunnel_exponent(enhancement * F)
assert G_tip < G_smooth / 10

print(f"Voltage: {V:.0f} V")
print(f"Gap: {d*1e6:.1f} um")
print(f"Vacuum permittivity: {eps0:.4e} F/m")
print(f"Gap field: {E:.2e} V/m")
print(f"Gap field, converted: {E*1e-8:.1f} MV/cm")
print(f"Surface charge: {sigma*1e3:.3f} mC/m^2")
print(f"Half field from Coulomb sum: {E_disc:.4e} V/m")
print(f"PRESSURE: {P:.4e} Pa")
print(f"PRESSURE, converted: {P/1e6:.3f} MPa")
print(f"Pressure from smeared glass layer: {P_layer/1e6:.3f} MPa")
print(f"Pressure / one atmosphere: {P/c.atm:.1f}")
print(f"Wafer radius: {R*1e3:.0f} mm")
print(f"Edge correction of half field: {edge_fraction:.1e}")
print(f"Closing to {d_end*1e6:.1f} um, source work: {source_work:.3f} J/m^2")
print(f"Closing, rise of field energy: {energy_rise:.3f} J/m^2")
print(f"Closing, mechanical work: {work:.3f} J/m^2")
print(f"Temperature (rough): {T:.0f} K")
print(f"Glass thickness: {L*1e3:.1f} mm")
print(f"Glass relative permittivity (rough): {eps_glass:.1f}")
print(f"Glass resistivity (rough): {resistivity*100:.0e} ohm cm")
print(f"Gap voltage at switch-on: {V_start:.2f} V")
print(f"Pressure at switch-on: {pressure(V_start, d):.0f} Pa")
print(f"Charging time tau: {tau*1e3:.2f} ms")
print(f"Sodium density (rough): {N_sodium*1e-6:.0e} cm^-3")
print(f"Formal depleted width in glass: {width*1e9:.3f} nm")
print(f"Voltage lost in glass layer: {drop_glass*1e3:.2f} mV")
print(f"Silicon relative permittivity: {eps_si:.1f}")
print(f"Silicon carrier density (rough): {n_si*1e-6:.0e} cm^-3")
print(f"Voltage lost in silicon: {drop_si:.2f} V")
print(f"Pressure loss from both layers: {pressure_loss*100:.2f} %")
print(f"Ionization coefficient (rough): {ion_coeff:.0f} /(cm Torr)")
print(f"Room-temperature-equivalent gas pressure: {torr_equivalent:.0f} Torr")
print(f"Ionizations per crossing, upper bound: {ionizations:.2f}")
print(f"Avalanche gain, upper bound: {gain:.2f}")
print(f"Secondary yield needed for discharge: {yield_needed:.2f}")
print(f"Emission barrier (rough, for a metal): {barrier:.1f} eV")
print(f"Tunnel exponent, smooth face: {G_smooth:.0f}")
print(f"Field enhancement at asperity: {enhancement:.0f}")
print(f"Tunnel exponent, asperity: {G_tip:.1f}")
print(f"Transmission exp(-G), smooth face: {np.exp(-G_smooth):.0e}")
print(f"Transmission exp(-G), asperity: {np.exp(-G_tip):.0e}")
print(f"Voltage a real gap may hold (rough): {V_hold:.0f} V")
print(f"Pressure at that voltage: {pressure(V_hold, d)/1e6:.2f} MPa")
print("OK")
```

Running it gives:

```
Voltage: 500 V
Gap: 1.0 um
Vacuum permittivity: 8.8542e-12 F/m
Gap field: 5.00e+08 V/m
Gap field, converted: 5.0 MV/cm
Surface charge: 4.427 mC/m^2
Half field from Coulomb sum: 2.4999e+08 V/m
PRESSURE: 1.1068e+06 Pa
PRESSURE, converted: 1.107 MPa
Pressure from smeared glass layer: 1.107 MPa
Pressure / one atmosphere: 10.9
Wafer radius: 50 mm
Edge correction of half field: 2.0e-05
Closing to 0.5 um, source work: 2.214 J/m^2
Closing, rise of field energy: 1.107 J/m^2
Closing, mechanical work: 1.107 J/m^2
Temperature (rough): 650 K
Glass thickness: 0.5 mm
Glass relative permittivity (rough): 4.6
Glass resistivity (rough): 1e+07 ohm cm
Gap voltage at switch-on: 4.56 V
Pressure at switch-on: 92 Pa
Charging time tau: 0.45 ms
Sodium density (rough): 1e+21 cm^-3
Formal depleted width in glass: 0.028 nm
Voltage lost in glass layer: 1.50 mV
Silicon relative permittivity: 11.7
Silicon carrier density (rough): 1e+16 cm^-3
Voltage lost in silicon: 0.39 V
Pressure loss from both layers: 0.16 %
Ionization coefficient (rough): 15 /(cm Torr)
Room-temperature-equivalent gas pressure: 343 Torr
Ionizations per crossing, upper bound: 0.51
Avalanche gain, upper bound: 1.67
Secondary yield needed for discharge: 1.49
Emission barrier (rough, for a metal): 4.5 eV
Tunnel exponent, smooth face: 123
Field enhancement at asperity: 10
Tunnel exponent, asperity: 7.6
Transmission exp(-G), smooth face: 4e-54
Transmission exp(-G), asperity: 5e-04
Voltage a real gap may hold (rough): 200 V
Pressure at that voltage: 0.18 MPa
OK
```
